# Reducing the shifted 2×2×2 fcc mesh to two special points

## Problem

An insulating crystal has an fcc lattice with cubic lattice constant $a$. Its primitive vectors are

$$\mathbf a_1=\tfrac a2(0,1,1),\quad \mathbf a_2=\tfrac a2(1,0,1),\quad \mathbf a_3=\tfrac a2(1,1,0),$$

and the reciprocal vectors, defined by $\mathbf a_i\cdot\mathbf b_j=2\pi\delta_{ij}$, are

$$\mathbf b_1=\tfrac{2\pi}a(-1,1,1),\quad \mathbf b_2=\tfrac{2\pi}a(1,-1,1),\quad \mathbf b_3=\tfrac{2\pi}a(1,1,-1).$$

The average over the Brillouin zone of a function $f(\mathbf k)$, such as the sum of the filled band energies, is replaced by the average over a $2\times2\times2$ mesh shifted by half a step along each $\mathbf b_i$. The function has the periodicity of the reciprocal lattice and the full cubic symmetry $O_h$: $f(S\mathbf k)=f(\mathbf k)$ for each of the 48 operations $S$ that permute the Cartesian components and change their signs.

(a) Which wavevectors must be calculated, and with what weights? (b) What error remains? (c) What happens to a quantity that depends on direction?

## A tempting solution

The step of the mesh is $\mathbf b_i/2$, so half a step is $\mathbf b_i/4$. The coordinates along each $\mathbf b_i$ are therefore $1/4$ and $3/4$, and $3/4$ is equivalent to $-1/4$ because they differ by one reciprocal vector. The eight points are

$$\mathbf k=\tfrac14(s_1\mathbf b_1+s_2\mathbf b_2+s_3\mathbf b_3),\qquad s_i=\pm1. \tag{1}$$

They differ only in the signs of their coordinates. A cubic crystal allows every change of sign, so all eight are equivalent. One point, $\frac14(\mathbf b_1+\mathbf b_2+\mathbf b_3)$, with weight 1, replaces the mesh.

## Where it fails

Equation (1) is correct. The fault is in the next sentence. Cubic symmetry allows changes of sign of the *Cartesian* components, whereas the $s_i$ are coordinates along vectors that are not orthogonal. Changing the sign of $s_1$ alone is the linear map $\mathbf b_1\to-\mathbf b_1$ with $\mathbf b_2,\mathbf b_3$ fixed. Since

$$\mathbf b_1\cdot\mathbf b_2=\left(\tfrac{2\pi}a\right)^2(-1-1+1)=-\left(\tfrac{2\pi}a\right)^2,$$

this map reverses the sign of a scalar product. It is neither a rotation nor a reflection.

This shows that one proposed operation is not allowed. Some other operation, combined with a reciprocal vector, might still connect the points. To exclude that, it is enough to find one function with all the required symmetry that takes different values at them. With $c_i=\cos(k_ia/2)$, take

$$A(\mathbf k)=\tfrac13(c_xc_y+c_yc_z+c_zc_x). \tag{2}$$

Cosines are even and the sum is symmetric, so $A$ has the symmetry $O_h$. Adding any $\mathbf b_i$ to $\mathbf k$ changes each $k_ja/2$ by $\pm\pi$; all three cosines change sign and their products do not, so $A$ is periodic. Its zone average is zero, because it is a sum of plane waves $e^{i\mathbf k\cdot\mathbf R}$ with $\mathbf R\neq0$, the twelve nearest lattice vectors.

In units of $2\pi/a$, the point with all $s_i=+1$ is $(\frac14,\frac14,\frac14)$. There $k_ia/2=\pi/4$, every $c_i=1/\sqrt2$, and $A=\frac12$. The point with $s_1=-1$, $s_2=s_3=+1$ is $(\frac34,-\frac14,-\frac14)$. There $c_x=-1/\sqrt2$ and $c_y=c_z=1/\sqrt2$, so

$$A=\tfrac13\left(-\tfrac12+\tfrac12-\tfrac12\right)=-\tfrac16.$$

The two points are inequivalent. The one-point rule would also give $\frac12$ for the average of a function whose true average is zero.

## (a) Points and weights

Insert the Cartesian components of $\mathbf b_i$ in equation (1):

$$\mathbf k=\frac{2\pi}a\,\frac14\,(-s_1+s_2+s_3,\; s_1-s_2+s_3,\; s_1+s_2-s_3).$$

The sign choices give, in units of $2\pi/a$:

- $(+,+,+)$: $\frac14(1,1,1)$
- $(-,+,+)$: $\frac14(3,-1,-1)$
- $(+,-,+)$: $\frac14(-1,3,-1)$
- $(+,+,-)$: $\frac14(-1,-1,3)$

The other four choices reverse all the $s_i$ and give the negatives of these vectors.

The two vectors $\pm\frac14(1,1,1)$ are related by inversion. The other six are related by permutations and inversion, and a twofold rotation about $x$ takes $\frac14(3,-1,-1)$ to $\frac14(3,1,1)$. Equation (2) has shown that the two groups are distinct. Hence

$$\frac18\sum_{\rm mesh}f=\frac28f(\mathbf k_1)+\frac68f(\mathbf k_2)=\frac14f(\mathbf k_1)+\frac34f(\mathbf k_2), \tag{3}$$

$$\mathbf k_1=\tfrac{2\pi}a\left(\tfrac14,\tfrac14,\tfrac14\right),\qquad \mathbf k_2=\tfrac{2\pi}a\left(\tfrac34,\tfrac14,\tfrac14\right).$$

These are the two Chadi–Cohen points.

The weights also follow without counting. Keep the two points, call the weights $w_1,w_2$, and require the correct averages of the constant function and of $A$:

$$w_1+w_2=1,\qquad \tfrac12w_1-\tfrac16w_2=0.$$

The second condition gives $w_2=3w_1$, and the first then gives $w_1=\frac14$, $w_2=\frac34$.

**Crystals without inversion.** The group $T_d$ contains the 24 operations whose three signs multiply to $+1$. Inversion has sign product $-1$, so combining it with $T_d$ supplies the other 24. In a non-magnetic crystal, time reversal makes the band energies, summed over spin, equal at $\mathbf k$ and $-\mathbf k$. Equation (3) then holds for $T_d$ crystals too.

**The mesh is less symmetric than the function.** The twofold rotation about $x$ takes $\frac14(1,1,1)$ to $\frac14(1,-1,-1)$. The coordinates of the latter along $\mathbf b_i$, found from $\mathbf k\cdot\mathbf a_i/2\pi$, are $(-\frac14,0,0)$, so it is not a mesh point. An operation that preserves the mesh must preserve the pair $\pm\frac14(1,1,1)$, and hence the $[111]$ axis. There are $48/4=12$ such operations: the six permutations, with or without inversion. All of them do preserve the mesh.

The other operations generate three more copies of the mesh, one for each remaining body diagonal. Together the four copies contain $4\times2=8$ vectors $\frac14(\pm1,\pm1,\pm1)$ and $4\times6=24$ vectors of the second kind, which are the complete sets of symmetry partners. The weights $8/32$ and $24/32$ agree with equation (3). What the mesh lacks in symmetry does no harm as long as $f$ itself is invariant.

## (b) The remaining error

Write $f(\mathbf k)=\sum_{\mathbf R}F_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}$ over lattice vectors $\mathbf R=\sum_in_i\mathbf a_i$. The zone average is $F_0$. On the mesh, $\mathbf k\cdot\mathbf R=\frac\pi2\sum_is_in_i$, and averaging over each sign separately gives

$$\left\langle e^{i\mathbf k\cdot\mathbf R}\right\rangle_{\rm mesh}=\prod_{i=1}^3\cos\frac{\pi n_i}2. \tag{4}$$

This vanishes if any $n_i$ is odd. If all are even, then $\mathbf R=2\mathbf R'$ with $\mathbf R'=\sum_in_i'\mathbf a_i$ a lattice vector, and the average is $(-1)^{n_1'+n_2'+n_3'}$.

Now use the symmetry of $f$, which makes $F_{\mathbf R}$ equal for all vectors related by $O_h$. Write $\mathbf R'=\frac a2(p_1,p_2,p_3)$. The definitions of $\mathbf a_i$ give $p_1+p_2+p_3=2(n_1'+n_2'+n_3')$, so the sign in the average is $(-1)^{(p_1+p_2+p_3)/2}$. Replacing $p_1$ by $-p_1$ lowers the exponent by $p_1$. If $p_1$ is odd, the two vectors contribute with opposite signs and equal $F_{\mathbf R}$, and they cancel. The same holds for $p_2$ and $p_3$. Only vectors with all $p_i$ even survive, that is $\mathbf R=2a(n_1,n_2,n_3)$ with integer $n_i$ (from here on, Cartesian integers):

$$\langle f\rangle_{\rm mesh}-F_0=\sum_{\mathbf n\neq0}(-1)^{n_1+n_2+n_3}F_{2a\mathbf n}=-6F_{(2a,0,0)}+\dots \tag{5}$$

In units of $a/2$, the shells of fcc lattice vectors in order of length are $(1,1,0)$, $(2,0,0)$, $(2,1,1)$, $(2,2,0)$, $(3,1,0)$, $(2,2,2)$, $(3,2,1)$, $(4,0,0)$. The first seven are integrated without error by two points; the eighth is the first to fail.

The shift is essential to this. Without it the mesh coordinates are $0$ and $\frac12$, and the average of $e^{i\mathbf k\cdot\mathbf R}$ is $+1$ whenever the coordinates of $\mathbf R$ along all three $\mathbf a_i$ are even. Nothing cancels, and the twelve vectors of the shell $(2,2,0)$ already contribute $12F_{\mathbf R}$.

The rule works well when $F_{\mathbf R}$ is small at $|\mathbf R|=2a$. In an insulator with short-range hopping, the filled-band energy is a smooth function of $\mathbf k$ and its coefficients fall off exponentially. In a metal, $f$ is not smooth at the Fermi surface, the coefficients fall as a power of distance, and two points are not a safe choice.

### A filled-band energy

Consider a model on the skeleton of the fluorite structure: one orbital on the cation and one s-like orbital on each of the two anions in the primitive cell. The anion level is the zero of energy, the cation level lies at $\Delta=6$ eV, the cation–anion hopping is $t=1$ eV and the hopping between neighbouring anions is $h=-0.1$ eV. The Hamiltonian is

$$H=\begin{pmatrix}\Delta&tg&tg^*\\tg^*&0&L\\tg&L&0\end{pmatrix},\qquad g=\sum_{\mathbf d}e^{i\mathbf k\cdot\mathbf d},\qquad L=2h(c_x+c_y+c_z),$$

where $\mathbf d$ runs over $\frac a4(1,1,1)$, $\frac a4(1,-1,-1)$, $\frac a4(-1,1,-1)$ and $\frac a4(-1,-1,1)$. Expanding the determinant gives

$$(E-\Delta)(E^2-L^2)-2t^2|g|^2E-2t^2L\,{\rm Re}\,g^2=0. \tag{6}$$

The two lower bands are filled. The trace of $H$ is $\Delta$, so their energy with both spins is $f=2(\Delta-E_{\rm top})$, with $E_{\rm top}$ the largest root.

At $\mathbf k_1$ the phases $\mathbf k\cdot\mathbf d$ are $3\pi/8$ once and $-\pi/8$ three times, so $g=e^{-i\pi/8}(3+i)$. Then $|g|^2=10$ and ${\rm Re}\,g^2={\rm Re}[e^{-i\pi/4}(8+6i)]=14/\sqrt2$. With $L=-0.6/\sqrt2$ eV, equation (6) becomes, in eV,

$$(E-6)(E^2-0.18)-20E+8.4=0,$$

with largest root $E_{\rm top}=8.2950$ eV and $f(\mathbf k_1)=-4.5900$ eV.

At $\mathbf k_2$ the phases are $5\pi/8$, $\pi/8$ and twice $-3\pi/8$. Since $e^{5i\pi/8}=-e^{-3i\pi/8}$, one pair cancels and $g=e^{i\pi/8}(1-i)$. Then $|g|^2=2$, ${\rm Re}\,g^2=\sqrt2$ and $L=-0.2/\sqrt2$ eV, so

$$(E-6)(E^2-0.02)-4E+0.4=0,$$

with $E_{\rm top}=6.5974$ eV and $f(\mathbf k_2)=-1.1948$ eV. Equation (3) gives

$$\tfrac14(-4.5900)+\tfrac34(-1.1948)=-2.0436\ \text{eV per cell}.$$

A dense $32\times32\times32$ mesh gives $-2.03555$ eV; to the same number of decimals the two-point value is $-2.04358$ eV. The two-point error, relative to that mesh, is $-8.0$ meV per cell ($-0.59$ mRy). The tempting one-point rule would have given $-4.590$ eV, an error of $-2.55$ eV.

Equation (5) accounts for the small error. The coefficient calculated on the dense mesh is $F_{(2a,0,0)}=1.363$ meV, so the leading term is $-6\times1.363=-8.18$ meV. Including all vectors with $|n_i|\le2$ gives $-8.04$ meV, in agreement with the direct difference.

For the same Hamiltonian, the unshifted $2\times2\times2$ mesh needs three inequivalent points and errs by $+100$ meV, some twelve times more in magnitude with one point more. The $\Gamma$ point alone errs by $-4.46$ eV. The shifted $4\times4\times4$ mesh needs ten points and errs by $-0.03$ meV.

### Beside a real oxide

The lattice constant and the gap are roughly those of cubic zirconia, a high-permittivity oxide for capacitors, with $a$ about 0.51 nm and a gap of 5 to 6 eV. The hoppings are illustrative values, not fitted to the material. The model gap is 5.4 eV, and the first missed distance is $2a=1.02$ nm. The model is not a first-principles calculation: it leaves out the several d orbitals of the cation and self-consistency, and its error cannot be carried over to zirconia as a number. Changes to the model, each made separately, show how strongly the error depends on it:

- Doubling the cation–anion hopping to 2 eV leaves the gap at 5.4 eV but changes the error from $-8.0$ to $-87$ meV.
- Adding a cation–cation hopping of $-0.1$ eV changes it from $-8.0$ to $-4.3$ meV.
- Replacing each s-like anion orbital by three p orbitals, with the same $\Delta$ and $t$ but no anion–anion hopping, gives $-0.23$ meV. Removing the anion–anion hopping alone from the s model opens the gap to the same 6.0 eV and gives $-7.3$ meV, so nearly all of the reduction comes from the p orbitals.

Thermal excitation across the model gap is negligible: the factor $e^{-E_{\rm gap}/2k_BT}$ is about $2.5\times10^{-14}$ at 1000 K and about $7\times10^{-6}$ at 2650 K, roughly where pure zirconia becomes cubic.

In a real calculation the error has to be found by refining the mesh.

Pure zirconia is cubic only at high temperature, and a tetragonal distortion breaks the assumption behind equation (3). With $z$ as the special axis, the six points of the second kind split into four with their long component along $x$ or $y$ and two with it along $z$. The weights become $\frac14,\frac12,\frac14$. For a stretch of 2%, with $t$ held fixed and the anion hopping along $z$ reduced by an assumed inverse-square law, keeping the cubic weights misstates the eight-point average by $-0.3$ meV if $(\frac34,\frac14,\frac14)$ is the representative, and by $+0.6$ meV if $(\frac14,\frac14,\frac34)$ is. In the real tetragonal phase the oxygen atoms are also displaced and the primitive cell doubles. That cell is no longer fcc, and this reduction does not apply to it.

## (c) A quantity that depends on direction

Let $P(\mathbf k)$ be the occupation of the cation orbital for one spin. The density-matrix element between cations separated by $\mathbf R$ is the zone average of $P(\mathbf k)e^{i\mathbf k\cdot\mathbf R}$. Although $P$ has cubic symmetry, the integrand does not, and equation (3) cannot be applied to it.

The vectors $\mathbf a_1$ and $\mathbf a_1-\mathbf a_2$ both join nearest cations and are equivalent by symmetry. On the mesh, $\mathbf k\cdot\mathbf a_1=\pm\pi/2$. The cosine vanishes and the sines cancel between $\mathbf k$ and $-\mathbf k$, so the element is zero. For $\mathbf a_1-\mathbf a_2$ the phase is $\frac\pi2(s_1-s_2)$, and the factor is $+1$ when $s_1=s_2$ and $-1$ otherwise. The four points with $s_1=s_2$ are two of each kind; the four others are all of the second kind. With $P_j=P(\mathbf k_j)$, the element is

$$\tfrac18(2P_1+2P_2-4P_2)=\tfrac14(P_1-P_2).$$

In the model these two equivalent elements come out as 0 and 0.0316.

The cure is to average the result over the 48 operations. Six of the twelve neighbours, $\pm\mathbf a_i$, have the first value, and six, $\pm(\mathbf a_i-\mathbf a_j)$, have the second, so the symmetrised element is $\frac18(P_1-P_2)=0.0158$. The two special points give the same expression once the plane wave is replaced by its symmetric average $A$ of equation (2):

$$\tfrac14\cdot\tfrac12P_1+\tfrac34\cdot\left(-\tfrac16\right)P_2=\tfrac18(P_1-P_2).$$

The dense mesh gives 0.0176. Symmetrising has restored the equality of equivalent neighbours, but the value is still 10% below the dense-mesh one. That part is the error of a coarse mesh, and more points are needed to remove it. The same treatment is required for the electron density: sum over the reduced points, then symmetrise, before the density is used to build the next potential.

The numerical output below lists the star averages of the first eight shells and the model energies.

## Computed values

```
k1: [0.25 0.25 0.25] 2pi/a
k1 mesh members, full star, weight: 2, 8, 0.2500
k1 length: 5.335 1/nm
k2: [0.75 0.25 0.25] 2pi/a
k2 mesh members, full star, weight: 6, 24, 0.7500
k2 length: 10.215 1/nm
cubic operations preserving the mesh: 12 of 48
weights from first-shell condition: [0.25 0.75]
shell m: star average at k1, at k2, weighted sum
  (1, 1, 0): 0.5000, -0.1667, 0.0000
  (2, 0, 0): 0.0000, -0.0000, 0.0000
  (2, 1, 1): 0.0000, -0.0000, 0.0000
  (2, 2, 0): 0.0000, 0.0000, 0.0000
  (3, 1, 0): -0.5000, 0.1667, 0.0000
  (2, 2, 2): 0.0000, 0.0000, 0.0000
  (3, 2, 1): -0.0000, 0.0000, 0.0000
  (4, 0, 0): -1.0000, -1.0000, -1.0000
first missed distance, symmetric f: 1.020 nm
first missed distance, bare mesh: 0.721 nm
lattice constant (rough): 0.51 nm
level separation: 6.0 eV
cation-anion hopping: 1.0 eV
anion-anion hopping: -0.1 eV
model gap: 5.400 eV
filled-band width: 4.449 eV
filled energy at k1, k2: -4.59002, -1.19477 eV/cell
two-point energy: -2.04358 eV/cell
dense 32x32x32 energy: -2.03555 eV/cell
two-point error: -8.037 meV/cell
two-point error, converted: -0.5907 mRy/cell
Gamma-only error: -4462.55 meV/cell
unshifted 2x2x2 error (3 points): 100.18 meV/cell
shifted 4x4x4 error (10 points): -0.02666 meV/cell
Fourier coefficient at (2a,0,0): 1.3633 meV/cell
leading error term: -8.180 meV/cell
error from Fourier series: -8.037 meV/cell
density matrix, R=a1, bare mesh: 0.00000
density matrix, R=a1-a2, bare mesh: 0.03163
density matrix, symmetrised: 0.01582
density matrix, dense mesh: 0.01758
added cation-cation hopping: -0.1 eV
two-point error with it: -4.339 meV/cell
two-point error, p-type anions: -0.2341 meV/cell
tetragonal c/a (rough): 1.02
tetragonal anion hopping along c: -0.09612 eV
tetragonal weights: [0.25, 0.25, 0.5]
cubic-weight misfit, long axis x: -0.308 meV/cell
cubic-weight misfit, long axis z: 0.616 meV/cell
thermal factor exp(-gap/2kT) at 1000 K: 2.5e-14
```
